# Characteristic tunnelling energy of a heavily doped GaN contact

**Question**

I have an exercise on metal contacts to n-type GaN. The donor density is \(10^{19}\ \mathrm{cm^{-3}}\), the effective mass is 0.2 electron masses and the relative permittivity is 8.9. I am asked for the characteristic tunnelling energy \(E_{00}\), and I want to work in Hartree atomic units.

I know that \(E_{00}\) is half of \(\hbar q\sqrt{N/(m\varepsilon_s)}\), but I am stuck on three things. If I set \(\hbar=q=1\), do I also set the vacuum permittivity to 1, or does a \(4\pi\) appear? Why is there no barrier height in the formula, when a higher barrier must be harder to cross? And what does the number tell me when I compare it with \(kT\)?

**Answer**

A \(4\pi\) does appear. The derivation shows where it comes from, and also where the barrier height goes.

**The barrier**

In Hartree atomic units \(\hbar\), the electron mass and the elementary charge are 1, and two unit charges in vacuum have the energy \(1/r\). In SI that energy is \(q^2/(4\pi\varepsilon_0 r)\), so \(q^2/(4\pi\varepsilon_0)=1\) and \(q^2/\varepsilon_0=4\pi\). The vacuum permittivity is therefore \(1/(4\pi)\), not 1.

Let \(N\) be the donor density, \(m\) the effective mass and \(\varepsilon\) the relative permittivity. Assume that all donors are ionized, that their charge is spread uniformly, and that the depletion layer begins abruptly. Measure \(y\) from the depletion edge towards the metal, and energies from the conduction-band edge in the bulk.

The donor charge density is \(+N\), so the electrostatic potential obeys \(\phi''=-4\pi N/\varepsilon\). An electron has potential energy \(V=-\phi\), which reverses the sign:

\[
V''=\frac{4\pi N}{\varepsilon},\qquad V(0)=V'(0)=0 .
\]

The two conditions say that the bulk is the energy zero and is free of field. Integrating twice gives

\[
V(y)=\frac{2\pi N}{\varepsilon}\,y^2 .
\]

The metal begins at \(y=W\), where \(V\) has reached the band bending \(E_b\). Setting \(V(W)=E_b\) gives

\[
W^2=\frac{\varepsilon E_b}{2\pi N}.
\]

**The tunnelling exponent**

Under the barrier, an electron at the bulk band edge (\(E=0\)) obeys \(\psi''=2mV\psi\). Write \(\psi=e^{-\sigma}\). Then \(\psi'=-\sigma'\psi\) and \(\psi''=(\sigma'^2-\sigma'')\psi\), so

\[
\sigma'^2-\sigma''=2mV .
\]

The WKB approximation drops \(\sigma''\) in leading order, which leaves \(\sigma'=\sqrt{2mV}\). The density \(|\psi|^2\) then falls across the barrier by \(e^{-S}\), with

\[
S=2\int_0^W\sqrt{2mV}\,dy
=2\sqrt{\frac{4\pi mN}{\varepsilon}}\int_0^W y\,dy
=\sqrt{\frac{4\pi mN}{\varepsilon}}\;W^2 .
\]

Now insert \(W^2\):

\[
S=\sqrt{\frac{4\pi mN}{\varepsilon}}\;\frac{\varepsilon E_b}{2\pi N}
=E_b\sqrt{\frac{4\pi mN\,\varepsilon^2}{4\pi^2N^2\,\varepsilon}}
=E_b\sqrt{\frac{m\varepsilon}{\pi N}} .
\]

Writing this as \(S=E_b/E_{00}\) defines the energy you are asked for:

\[
E_{00}=\sqrt{\frac{\pi N}{m\varepsilon}}
=\frac12\sqrt{\frac{4\pi N}{m\varepsilon}} .
\]

This answers your second question. A higher barrier is indeed harder to cross, but its height sits in \(S\), not in \(E_{00}\). Raising \(E_b\) widens the layer as \(\sqrt{E_b}\) and raises the decay constant at its top as \(\sqrt{E_b}\). The product is linear in \(E_b\), so the energy that divides it is a property of the doped semiconductor alone. This relies on the parabolic shape of the barrier; another shape would in general give another dependence on height.

Was it allowed to drop \(\sigma''\)? With \(\Omega=\sqrt{4\pi N/(m\varepsilon)}=2E_{00}\), the potential is \(V=\tfrac12 m\Omega^2y^2\). Hence \(\sigma'=m\Omega y\) and \(\sigma''=m\Omega\), and the condition \(\sigma''\ll\sigma'^2\) becomes \(m\Omega y^2\gg1\). At the metal, \(m\Omega W^2=2E_b/\Omega=E_b/E_{00}\), so the approximation is good there if \(E_b\gg E_{00}\). It fails near \(y=0\), but that region is the same for every barrier height. It changes the prefactor and not the exponential dependence on \(E_b\).

**The number**

Multiplying the density by the cube of the bohr radius in centimetres gives \(N=1.482\times10^{-6}\ \text{bohr}^{-3}\). With \(m\varepsilon=0.2\times8.9=1.78\),

\[
\frac{4\pi N}{m\varepsilon}
=\frac{4\pi\times1.482\times10^{-6}}{1.78}
=1.046\times10^{-5}\ \text{hartree}^2,
\]

\[
E_{00}=\tfrac12\sqrt{1.046\times10^{-5}}
=1.617\times10^{-3}\ \text{hartree}\approx 44\ \text{meV}.
\]

Your SI formula, evaluated separately, agrees. Two digits are enough: for small changes \(\delta E_{00}/E_{00}=\tfrac12(\delta N/N-\delta m/m-\delta\varepsilon/\varepsilon)\), so an error of 10% in the mass alone shifts the result by about 5%.

**A check with the Schrödinger equation**

The exponent can be tested by solving the Schrödinger equation numerically for the parabolic barrier, ended by a step down into a metal. I took the same mass on both sides, a metal band bottom 5000 meV below the bulk band edge, and an electron 1 meV above that edge, since at zero energy no flux arrives. The transmission is \(1.126\times10^{-8}\) for \(E_b=800\) meV and \(1.473\times10^{-12}\) for 1200 meV.

Before reading off the slope, the effect of the step must be removed. Let \(\kappa\) be the decay constant at the barrier top and \(k\) the wave number in the metal. With \(x\) measured from the step, match \(ae^{-\kappa x}+be^{\kappa x}\) to \(te^{ikx}\) at \(x=0\):

\[
a+b=t,\qquad -\kappa(a-b)=ikt
\quad\Rightarrow\quad 2a=t\left(1-\frac{ik}{\kappa}\right),
\]

so \(|t|^2=4\kappa^2|a|^2/(\kappa^2+k^2)\). For \(|a|^2\) the next WKB order is needed. Put \(\sigma=\sigma_0+\sigma_1\), where \(\sigma_0\) is the leading-order solution. The equation for \(\sigma\) then gives \(2\sigma_0'\sigma_1'=\sigma_0''\), so \(\sigma_1=\tfrac12\ln\sigma_0'\) up to a constant. At the barrier top \(\sigma_0'=\kappa\), hence \(|a|^2\propto e^{-S}/\kappa\). The transmissions themselves are computed without WKB; it enters the analysis through this prefactor. The flux in the metal is proportional to \(k|t|^2\). The transmission is therefore proportional to \(P\,e^{-S}\), with \(P=\kappa k/(\kappa^2+k^2)\).

Since \(\kappa^2\) is proportional to 799 and 1199 meV in the two cases, and \(k^2\) to 5001 meV, \(P\) is 0.345 and 0.395. Then

\[
E_{00}\approx\frac{1200-800}{\ln\!\left(\dfrac{1.126\times10^{-8}}{1.473\times10^{-12}}\cdot\dfrac{0.395}{0.345}\right)}\ \text{meV}
\approx\frac{400}{9.08}\ \text{meV}\approx 44.1\ \text{meV},
\]

which agrees with the formula to well within 1%. The ratio is what matters here. A single transmission also contains a prefactor that depends on the incoming energy, so it should not be compared directly with \(e^{-S}\).

**What the comparison with \(kT\) says**

Take \(E_b=800\) meV and 300 K, where \(kT=25.85\) meV. The layer is \(W\approx168\) bohr wide, and \(S=800/44.0=18.2\), so \(e^{-S}\approx1.3\times10^{-8}\).

An electron can cross at the band edge by tunnelling, or at the barrier top without tunnelling. Each path also needs an occupied state, given by the Fermi function \(f\). The Fermi level follows from neutrality,

\[
N=\frac{(2m)^{3/2}}{2\pi^2}\int_0^\infty\sqrt{E}\,f(E)\,dE ,
\]

and lies 77 meV above the band edge. The electrons are degenerate, so a Boltzmann factor would be wrong near the edge. The two weights are

\[
f(0)\,e^{-S}=0.952\times1.27\times10^{-8}=1.2\times10^{-8},
\]

\[
f(E_b)\approx e^{-(800-77.1)/25.85}\approx7\times10^{-13}.
\]

With the abrupt depletion edge assumed here, tunnelling at the band edge has the larger weight by a factor of about \(10^4\).

At \(N=10^{18}\ \mathrm{cm^{-3}}\) the order is reversed. Since \(E_{00}\propto\sqrt N\), it falls to 13.9 meV, below \(kT\), and \(S\) rises to 57.5. The weights become \(3.7\times10^{-26}\) at the band edge and \(1.9\times10^{-14}\) at the top. These values assume full ionization in the neutral bulk too, which is doubtful at this density: for isolated donors bound by 20 to 35 meV fewer than half are ionized at 300 K, and both weights fall by a factor of 2 to 3. Their order is not affected.

This does not mean that the current at the lower doping goes over the top. Electrons at intermediate energies meet a thinner barrier. For energy \(E\), with turning point \(y_E\) defined by \(V(y_E)=E\), the exponent is \(S(E)=2\int_{y_E}^W\sqrt{2m(V-E)}\,dy\). The integrand vanishes at \(y_E\), so the moving limit contributes nothing to the derivative:

\[
\frac{dS}{dE}=-\frac{2}{\Omega}\int_{y_E}^{W}\frac{dy}{\sqrt{y^2-y_E^2}}
=-\frac{1}{E_{00}}\,\operatorname{arccosh}\sqrt{\frac{E_b}{E}} ,
\]

where \(W/y_E=\sqrt{E_b/E}\) and \(\Omega=2E_{00}\) were used. Well above the Fermi level \(f\propto e^{-E/kT}\), and the exponential weight \(e^{-E/kT-S(E)}\) is largest where \(dS/dE=-1/kT\):

\[
E=\frac{E_b}{\cosh^2(E_{00}/kT)} .
\]

For \(10^{18}\ \mathrm{cm^{-3}}\), \(E_{00}/kT=0.538\) gives \(E\approx610\) meV. The favoured path is thermally assisted tunnelling, below the top but far above the band edge. For \(10^{19}\ \mathrm{cm^{-3}}\), \(E_{00}/kT=1.70\) would give about 100 meV. That is less than \(kT\) above the Fermi level, so the Boltzmann form is not justified and this value is not reliable. Maximizing \(f(E)\,e^{-S(E)}\) numerically with the full Fermi function gives about 135 meV.

So \(E_{00}/kT\) sorts the regimes within this model. When it is small, the favoured energy approaches the barrier top. When it is large, the favoured energy moves down towards the occupied states, where the Fermi function must be kept. Your contact, at 1.70, is in between, with tunnelling already strong.

**How far to trust the model**

One weak assumption at this doping is the uniform charge. The mean donor spacing \(N^{-1/3}\) is about 88 bohr, so the depletion layer is only about two spacings thick. The real barrier then varies from place to place, and \(E_{00}\) describes a laterally averaged one. Another is the abrupt depletion edge. With the Fermi level 77 meV above the band edge, mobile electrons remain at the foot of the barrier and cancel part of the donor charge there. The foot becomes longer and \(S\) larger. In a Thomas–Fermi estimate the factor of \(10^4\) found above drops to a few hundred, while the increase of \(S\) with \(E_b\), which defines \(E_{00}\), changes by only a few per cent. Image-force lowering, interface charge, polarization charge and a non-parabolic band under the barrier are also left out. They change the barrier or the decay constant, and with them the exponent, and the changes are not small. The field at the metal is \(F=2E_b/W\approx1.8\) MV/cm, and the image force lowers the top by about \(\sqrt{F/\varepsilon}\approx170\) meV. This alone reduces the factor of \(10^4\) to about 80, and together with the longer foot it leaves the two weights within a factor of a few of each other, while intermediate energies outweigh both. A two-band decay constant, \(\kappa^2=2mV(1-V/E_g)\) with \(E_g=3.4\) eV, raises the energy read from the increase of \(S\) between 800 and 1200 meV from 44 to about 52 meV. The 44 meV is the value of the standard parameter for your inputs, not a prediction of a measured current. The remaining values for both dopings are in the numerical output below.

## Table of computed values

```
effective mass: 0.2 electron masses
relative permittivity: 8.9
chosen band bending: 800.0 meV
temperature: 300 K
thermal energy kT: 25.85 meV
E00 from Schroedinger transmissions, 1e19 cm^-3: 44.06 meV
barrier heights used for it: 800 and 1200 meV
transmissions at these heights: 1.126e-08 and 1.473e-12
electron energy above band edge in it: 1.0 meV
metal band bottom below band edge in it: 5000 meV
--- donor density 1e+19 cm^-3 ---
donor density: 1.48185e-06 bohr^-3
4 pi N/(m eps): 1.04615e-05 hartree^2
E00: 1.61721e-03 hartree = 44.01 meV
E00/kT: 1.702
barrier width W: 167.6 bohr
WKB exponent Eb/E00: 18.18
WKB factor exp(-Eb/E00): 1.27e-08
Fermi level above band edge: 77.1 meV
occupation at band edge: 0.952
weight of tunnelling at band edge: 1.21e-08
weight at barrier top: 7.18e-13
--- donor density 1e+18 cm^-3 ---
donor density: 1.48185e-07 bohr^-3
4 pi N/(m eps): 1.04615e-06 hartree^2
E00: 5.11407e-04 hartree = 13.92 meV
E00/kT: 0.538
barrier width W: 530.1 bohr
WKB exponent Eb/E00: 57.49
WKB factor exp(-Eb/E00): 1.08e-25
Fermi level above band edge: -16.9 meV
occupation at band edge: 0.343
weight of tunnelling at band edge: 3.70e-26
weight at barrier top: 1.89e-14
```
